# Electronic Entropy of Reducing Ce4+ to Ce3+ at 1500 K: a numerical check

```python
"""On-site electronic entropy gained when Ce4+ (4f0) becomes Ce3+ (4f1).

Result under test: S = -k sum p ln p over the 14 levels of
H = zeta l.s + V, with k ln 2 <= S <= k ln 14. In a cubic field with
orbital energies A (a2), B (t2), C (t1), the levels follow from one
single energy (Gamma6) and two 2x2 blocks (Gamma7 and Gamma8).
Energies are in meV, temperatures in K, entropies in k per ion.
The 4f0 ion has one state and therefore zero electronic entropy.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import lpmv, eval_legendre, factorial

K_MEV = constants.k / constants.e * 1000.0
GAS_R = constants.R
T_MAIN = 1500.0
ZETA = 80.0
A2_ENERGY = 60.0
TRIGONAL = 200.0

# Angular-momentum matrices in the basis m = -3..3, spin = -1/2, +1/2


def angular_momentum(j):
    m = np.arange(-j, j + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[:-1] * (m[:-1] + 1)), -1)
    return np.diag(m), raising


lz, lp = angular_momentum(3)
sz, sp = angular_momentum(0.5)
l_dot_s = np.kron(lz, sz) + 0.5 * (np.kron(lp, sp.T) + np.kron(lp.T, sp))

# Angular quadrature, exact for all polynomials used here
nodes, node_weights = np.polynomial.legendre.leggauss(14)
phi = 2 * np.pi * np.arange(28) / 28
cos_theta, phi_grid = [g.ravel() for g in
                       np.meshgrid(nodes, phi, indexing="ij")]
weights = np.repeat(node_weights, 28) * 2 * np.pi / 28
sin_theta = np.sqrt(1 - cos_theta**2)
directions = np.array([sin_theta * np.cos(phi_grid),
                       sin_theta * np.sin(phi_grid), cos_theta])


def f_harmonic(m):
    n = abs(m)
    norm = np.sqrt(7 / (4 * np.pi) * factorial(3 - n) / factorial(3 + n))
    y = norm * lpmv(n, 3, cos_theta) * np.exp(1j * n * phi_grid)
    return y if m >= 0 else (-1)**n * y.conj()


harmonics = np.array([f_harmonic(m) for m in range(-3, 4)])
overlap = (harmonics.conj() * weights) @ harmonics.T
assert np.allclose(overlap, np.eye(7), atol=1e-12)


def orbital_matrix(potential):
    return (harmonics.conj() * (weights * potential)) @ harmonics.T


corners = np.array([[a, b, c] for a in (-1, 1) for b in (-1, 1)
                    for c in (-1, 1)]) / np.sqrt(3)


def cube_field(rank):
    return orbital_matrix(
        sum(eval_legendre(rank, n @ directions) for n in corners))


# Cubic orbitals: xyz (a2), z(x^2-y^2) (t2), z(5z^2-3r^2) (t1)
orbitals = np.zeros((3, 7))
orbitals[0, 5], orbitals[0, 1] = 1 / np.sqrt(2), -1 / np.sqrt(2)
orbitals[1, 5], orbitals[1, 1] = 1 / np.sqrt(2), 1 / np.sqrt(2)
orbitals[2, 3] = 1.0


def orbital_energies(v):
    return np.array([(o @ v @ o).real for o in orbitals])


def direct_levels(zeta, v):
    return np.linalg.eigvalsh(zeta * l_dot_s + np.kron(v, np.eye(2)))


def block_levels(zeta, a, b, c):
    g7 = np.linalg.eigvalsh([[a, np.sqrt(3) * zeta],
                             [np.sqrt(3) * zeta, b - zeta / 2]])
    coupling = 3 * np.sqrt(5) / 4 * zeta
    g8 = np.linalg.eigvalsh([[b + zeta / 4, coupling],
                             [coupling, c - 3 * zeta / 4]])
    return [("Gamma8 lower", g8[0], 4), ("Gamma7 lower", g7[0], 2),
            ("Gamma6", c + 1.5 * zeta, 2), ("Gamma7 upper", g7[1], 2),
            ("Gamma8 upper", g8[1], 4)]


def expand(levels):
    return np.sort(np.concatenate([[e] * g for _, e, g in levels]))


def populations(levels, temperature):
    w = np.exp(-(levels - levels.min()) / (K_MEV * temperature))
    return w / w.sum()


def entropy(levels, temperature):
    p = populations(levels, temperature)
    p = p[p > 0]
    return -np.sum(p * np.log(p))


def spin_orbit_entropy(zeta, temperature):
    x = 3.5 * zeta / (K_MEV * temperature)
    z = 6 + 8 * np.exp(-x)
    return np.log(z) + 8 * x * np.exp(-x) / z


# Rank-four field of repelling cube corners: sign and ratios
raw4 = cube_field(4)
raw_energies = orbital_energies(raw4)
assert raw_energies[0] > 0
assert np.allclose(raw_energies / raw_energies[0], [1, 1 / 6, -1 / 2])
v_cubic = raw4 * A2_ENERGY / raw_energies[0]
A, B, C = orbital_energies(v_cubic)

# Block formula against direct diagonalization, also with rank six
raw6 = cube_field(6)
v_rank6 = raw6 * 25.0 / np.abs(orbital_energies(raw6)).max()
for v in (v_cubic, -v_cubic, v_cubic + v_rank6, 3 * v_cubic - v_rank6):
    for zeta in (20.0, ZETA):
        formula = expand(block_levels(zeta, *orbital_energies(v)))
        assert np.allclose(direct_levels(zeta, v), formula, atol=1e-8)

# Spin-orbit part alone
free_levels = direct_levels(ZETA, np.zeros((7, 7)))
assert np.allclose(free_levels, [-2 * ZETA] * 6 + [1.5 * ZETA] * 8)
s_so = spin_orbit_entropy(ZETA, T_MAIN)
assert abs(s_so - entropy(free_levels, T_MAIN)) < 1e-12

# Full entropy against the integrated heat capacity
full_levels = direct_levels(ZETA, v_cubic)
named_levels = block_levels(ZETA, A, B, C)
s_full = entropy(expand(named_levels), T_MAIN)


def heat_capacity(log_t):
    t = np.exp(log_t)
    p = populations(full_levels, t)
    shifted = full_levels - p @ full_levels
    return p @ shifted**2 / (K_MEV * t)**2


heat_part = quad(heat_capacity, np.log(10), np.log(T_MAIN),
                 epsabs=1e-10, limit=200)[0]
s_heat = np.log(4) + heat_part
assert abs(s_heat - s_full) < 1e-7

# High-temperature law; the next term is smaller by order zeta/kT
orbital_variance = (A**2 + 3 * B**2 + 3 * C**2) / 7
level_variance = 3 * ZETA**2 + orbital_variance
assert np.isclose(np.var(full_levels), level_variance)
t_hot = 1.0e6
deficit_hot = np.log(14) - entropy(full_levels, t_hot)
law_hot = level_variance / (2 * (K_MEV * t_hot)**2)
assert abs(deficit_hot / law_hot - 1) < 2e-3
s_second = np.log(14) - level_variance / (2 * (K_MEV * T_MAIN)**2)

# Changes of parameters and a trigonal field along a cube diagonal
v_axis = TRIGONAL * orbital_matrix(
    eval_legendre(2, corners[-1] @ directions))
axis_spread = np.ptp(np.linalg.eigvalsh(v_axis))
cases = [("zeta = 70 meV", 70.0, v_cubic),
         ("zeta = 90 meV", 90.0, v_cubic),
         ("cubic field doubled", ZETA, 2 * v_cubic),
         ("cubic field reversed", ZETA, -v_cubic),
         ("trigonal field added", ZETA, v_cubic + v_axis)]
case_entropies = []
for name, zeta, v in cases:
    levels = direct_levels(zeta, v)
    assert np.allclose(levels[::2], levels[1::2], atol=1e-8)
    s = entropy(levels, T_MAIN)
    s_doublets = entropy(levels[::2], T_MAIN)
    assert abs(s - np.log(2) - s_doublets) < 1e-9
    assert np.log(2) < s < np.log(14)
    case_entropies.append((name, s))
trigonal_levels = direct_levels(ZETA, v_cubic + v_axis)
s_cold = entropy(trigonal_levels, 5.0)
assert abs(s_cold - np.log(2)) < 1e-6

# Numbers for the worked example
print(f"temperature: {T_MAIN:.0f} K")
print(f"thermal energy kT: {K_MEV * T_MAIN:.2f} meV")
print(f"spin-orbit constant zeta: {ZETA:.1f} meV")
print(f"spin-orbit gap: {3.5 * ZETA:.1f} meV")
print(f"gap / kT: {3.5 * ZETA / (K_MEV * T_MAIN):.4f}")
print(f"orbital energies a2, t2, t1: {A:.1f}, {B:.1f}, {C:.1f} meV")
ground = full_levels[0]
pop = populations(full_levels, T_MAIN)
for name, energy, degeneracy in sorted(named_levels, key=lambda q: q[1]):
    share = pop[np.isclose(full_levels, energy, atol=1e-7)].sum()
    print(f"{name}: degeneracy {degeneracy}, "
          f"energy above ground {abs(energy - ground):.2f} meV, "
          f"total population {share:.4f}")
upper_share = populations(free_levels, T_MAIN)[6:].sum()
print(f"J=7/2 population, spin-orbit only: {upper_share:.4f}")
for count in (2, 4, 6, 14):
    print(f"ln {count}: {np.log(count):.4f} k per ion")
print(f"entropy, spin-orbit only: {s_so:.4f} k per ion")
print(f"entropy, with cubic field: {s_full:.4f} k per ion")
print(f"entropy from heat capacity: {s_heat:.4f} k per ion")
print(f"crystal-field change: {s_full - s_so:+.4f} k per ion")
print(f"shortfall from ln 14: {np.log(14) - s_full:.4f} k per ion")
print(f"fraction of upper bound: {s_full / np.log(14):.4f}")
print(f"main entropy converted: {GAS_R * s_full:.2f} J/(mol K)")
print(f"upper bound converted: {GAS_R * np.log(14):.2f} J/(mol K)")
print(f"T times entropy: {K_MEV * T_MAIN * s_full:.1f} meV per ion")
print(f"entropy for two Ce3+ ions: {2 * s_full:.4f} k")
print(f"spin-orbit level variance: {3 * ZETA**2:.1f} meV^2")
print(f"crystal-field level variance: {orbital_variance:.1f} meV^2")
print(f"second-order entropy at 1500 K: {s_second:.4f} k per ion")
print(f"high-T test temperature: {t_hot:.0f} K")
print(f"high-T shortfall, full / law: {deficit_hot / law_hot:.6f}")
print(f"trigonal orbital spread: {axis_spread:.1f} meV")
for name, s in case_entropies:
    print(f"entropy, {name}: {s:.4f} k per ion")
print(f"trigonal entropy at 5 K: {s_cold:.4f} k per ion")
print("all good")
```

Printed output:

```
temperature: 1500 K
thermal energy kT: 129.26 meV
spin-orbit constant zeta: 80.0 meV
spin-orbit gap: 280.0 meV
gap / kT: 2.1662
orbital energies a2, t2, t1: 60.0, 10.0, -30.0 meV
Gamma8 lower: degeneracy 4, energy above ground 0.00 meV, total population 0.6441
Gamma7 lower: degeneracy 2, energy above ground 46.28 meV, total population 0.2251
Gamma6: degeneracy 2, energy above ground 266.97 meV, total population 0.0408
Gamma8 upper: degeneracy 4, energy above ground 293.94 meV, total population 0.0663
Gamma7 upper: degeneracy 2, energy above ground 337.66 meV, total population 0.0236
J=7/2 population, spin-orbit only: 0.1326
ln 2: 0.6931 k per ion
ln 4: 1.3863 k per ion
ln 6: 1.7918 k per ion
ln 14: 2.6391 k per ion
entropy, spin-orbit only: 2.2211 k per ion
entropy, with cubic field: 2.2035 k per ion
entropy from heat capacity: 2.2035 k per ion
crystal-field change: -0.0176 k per ion
shortfall from ln 14: 0.4355 k per ion
fraction of upper bound: 0.8350
main entropy converted: 18.32 J/(mol K)
upper bound converted: 21.94 J/(mol K)
T times entropy: 284.8 meV per ion
entropy for two Ce3+ ions: 4.4071 k
spin-orbit level variance: 19200.0 meV^2
crystal-field level variance: 942.9 meV^2
second-order entropy at 1500 K: 2.0363 k per ion
high-T test temperature: 1000000 K
high-T shortfall, full / law: 1.000286
trigonal orbital spread: 120.0 meV
entropy, zeta = 70 meV: 2.2721 k per ion
entropy, zeta = 90 meV: 2.1398 k per ion
entropy, cubic field doubled: 2.1597 k per ion
entropy, cubic field reversed: 2.1994 k per ion
entropy, trigonal field added: 2.1519 k per ion
trigonal entropy at 5 K: 0.6931 k per ion
all good
```
